# Distribution of threshold shifts from Poisson-many exponential charge steps: a numerical check

```python
"""
Result under test: if a device captures K charges, K Poisson with mean N, and
each adds an independent exponential threshold step of mean eta, then the total
shift V has the density
  exp(-N) delta(v) + exp(-N - v/eta) sqrt(N/(eta v)) I1(2 sqrt(N v/eta)), v > 0.
Symbols: N mean number of charges, eta mean step (mV), v shift (mV),
I1 modified Bessel function of first order. Shifts are magnitudes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import expm_multiply
from scipy.special import gammaincc, gammaln, ive
from scipy.stats import norm, poisson


def density(v, N, eta):
    """Regular part of the closed density, with the exponentials combined."""
    u = v / eta
    z = 2 * np.sqrt(N * u)
    return (np.sqrt(N / u) / eta * ive(1, z)
            * np.exp(-(np.sqrt(u) - np.sqrt(N))**2))


def integral(func, low, high):
    return quad(func, low, high, epsabs=0, epsrel=1e-9, limit=400)[0]


def tail(v, N, eta):
    """P(V > v) by quadrature of the closed density."""
    u = v / eta
    return integral(lambda t: density(t, N, 1.0), u, u + 200)


def erlang_density(v, n, eta):
    return np.exp((n - 1) * np.log(v / eta) - v / eta - gammaln(n)) / eta


def step_masses(survival, h, size):
    """Single-step law rounded to a lattice of spacing h."""
    edges = survival((np.arange(size) + 0.5) * h)
    return np.concatenate(([1.0], edges[:-1])) - edges


def lattice_tail(masses, h, v):
    """P(V > v) from lattice masses; cell edges lie at half-integers."""
    above = np.clip(1 - np.cumsum(masses), 1e-300, None)
    edges = (np.arange(len(masses)) + 0.5) * h
    return np.exp(np.interp(v, edges, np.log(above)))


def compound_poisson(step, N):
    return np.fft.irfft(np.exp(N * (np.fft.rfft(step) - 1)), len(step))


def compound_binomial(step, sites, p):
    return np.fft.irfft((1 - p + p * np.fft.rfft(step))**sites, len(step))


# ---- example inputs (rough typical values, 28 nm class pFET) ----
width_nm, length_nm = 50.0, 28.0
t_il_nm, t_hk_nm = 0.8, 1.8
k_sio2, k_hfo2 = 3.9, 18.0
trapped_cm2, sites_cm2 = 2e11, 1e12
percolation = 2.0
overdrive_mV, field_power = 800.0, 3.0
area_spread, recovered = 0.05, 0.10
breakdown_MVcm = 15.0
limit_mV, window_mV = 50.0, 1.0
rare = 1e-6

area_nm2 = width_nm * length_nm
eot_nm = t_il_nm + t_hk_nm * k_sio2 / k_hfo2
sheet_mV = 1e3 * const.e * eot_nm * 1e-9 / (
    k_sio2 * const.epsilon_0 * area_nm2 * 1e-18)
weight_min = 1 - t_il_nm / eot_nm
weight_mean = (1 + weight_min) / 2
eta = percolation * sheet_mV * weight_mean
N = trapped_cm2 * area_nm2 * 1e-14
mean, sigma = N * eta, np.sqrt(2 * N) * eta

# ---- sum of n exponential steps: explicit convolution ----
for n in range(1, 6):
    for v in (0.7, 4.0):
        conv = quad(lambda y: np.exp(-y) * erlang_density(v - y, n, 1.0),
                    0, v)[0]
        assert abs(conv / erlang_density(v, n + 1, 1.0) - 1) < 1e-7

# ---- closed density and its tail against explicit sums over n ----
orders = np.arange(1, 400)
for mean_count in (0.3, N, 12.0):
    for v in (0.01, 1.0, 8.0, 30.0):
        weights = poisson.pmf(orders, mean_count)
        series = np.sum(weights * erlang_density(v, orders, 1.0))
        assert abs(density(v, mean_count, 1.0) / series - 1) < 1e-9
        series_tail = np.sum(weights * gammaincc(orders, v))
        assert abs(tail(v, mean_count, 1.0) / series_tail - 1) < 1e-6
    assert abs(tail(0.0, mean_count, 1.0) + np.exp(-mean_count) - 1) < 1e-8

# ---- transform and cumulants from quadrature of the density ----
for s in (0.2, 1.0, 5.0):
    transform = np.exp(-N) + integral(
        lambda u: np.exp(-s * u) * density(u, N, 1.0), 0, 200)
    assert abs(transform - np.exp(-N * s / (1 + s))) < 1e-8
raw = [integral(lambda u: u**r * density(u, N, 1.0), 0, 250)
       for r in (1, 2, 3, 4)]
var_u = raw[1] - raw[0]**2
third = raw[2] - 3 * raw[0] * raw[1] + 2 * raw[0]**3
fourth = (raw[3] - 4 * raw[0] * raw[2] + 6 * raw[0]**2 * raw[1]
          - 3 * raw[0]**4)
skewness, kurtosis = third / var_u**1.5, fourth / var_u**2 - 3
assert abs(raw[0] - N) < 1e-6 and abs(var_u - 2 * N) < 1e-6
assert abs(skewness - 3 / np.sqrt(2 * N)) < 1e-6
assert abs(kurtosis - 6 / N) < 1e-6

# ---- shape: falling for N <= 2, a single maximum for N > 2 ----
u_grid = np.arange(0.01, 40, 0.05)
for mean_count, expected_turns in ((1.0, 0), (2.0, 0), (2.5, 1), (8.0, 1)):
    rising = np.diff(density(u_grid, mean_count, 1.0)) > 0
    assert np.count_nonzero(rising[1:] != rising[:-1]) == expected_turns
    assert rising[0] == (mean_count > 2)
mode = minimize_scalar(lambda v: -density(v, N, eta),
                       bounds=(1e-4 * eta, N * eta), method="bounded",
                       options={"xatol": 1e-8}).x
mode_root = eta * brentq(
    lambda u: np.sqrt(N / u) * ive(2, 2 * np.sqrt(N * u))
    - ive(1, 2 * np.sqrt(N * u)), 1e-3, N)
assert abs(mode - mode_root) < 1e-4 * eta
start_density = N * np.exp(-N) / eta
assert abs(density(1e-7 * eta, N, eta) / start_density - 1) < 1e-5

# ---- large-shift form with its first correction ----
u_far = 200.0
leading = (N**0.25 * np.exp(-(np.sqrt(u_far) - np.sqrt(N))**2)
           / (2 * np.sqrt(np.pi) * u_far**0.75))
ratio_far = density(u_far, N, 1.0) / leading
assert abs(ratio_far - (1 - 3 / (16 * np.sqrt(N * u_far)))) < 1e-4

# ---- simulated devices ----
rng = np.random.default_rng(7)
devices = 400000
counts = rng.poisson(N, devices)
steps = rng.exponential(eta, counts.sum())
shifts = np.bincount(np.repeat(np.arange(devices), counts),
                     weights=steps, minlength=devices)
zero_share = np.mean(shifts == 0)
assert abs(zero_share - np.exp(-N)) < 5 * np.sqrt(np.exp(-N) / devices)
for v in np.arange(1.0, 80.0, 4.0):
    assert abs(np.mean(shifts > v) - tail(v, N, eta)) < 2.5 / devices**0.5
eta_found = shifts.var() / (2 * shifts.mean())
N_found = 2 * shifts.mean()**2 / shifts.var()
assert abs(eta_found / eta - 1) < 0.02 and abs(N_found / N - 1) < 0.02

# ---- tail points of the example ----
p_limit = tail(limit_mV, N, eta)
v_rare = brentq(lambda v: np.log(tail(v, N, eta) / rare), mean, 50 * eta)
points = np.array([limit_mV, v_rare])
base = np.array([p_limit, tail(v_rare, N, eta)])
gauss_p = norm.sf(limit_mV, mean, sigma)
gauss_v = norm.isf(rare, mean, sigma)
assert gauss_v < v_rare and gauss_p < p_limit

# ---- lattice road: knows only the single-step survival function ----
h, size = eta / 200, 2**15
exp_step = step_masses(lambda v: np.exp(-v / eta), h, size)
lattice = lattice_tail(compound_poisson(exp_step, N), h, points)
assert np.all(abs(lattice / base - 1) < 1e-3)

# loss of charges, independent of each other and of step size, keeps the law,
# with a smaller mean count
thinned_step = (1 - recovered) * exp_step
thinned_step[0] += recovered
thinned = lattice_tail(compound_poisson(thinned_step, N), h, points)
recovery_tail = np.array([tail(v, N * (1 - recovered), eta) for v in points])
assert np.all(abs(thinned / recovery_tail - 1) < 1e-3)

# many rarely filled sites reproduce the Poisson result; few sites do not
many = lattice_tail(compound_binomial(exp_step, 200000, N / 200000), h, points)
assert np.all(abs(many / base - 1) < 2e-3)
site_count = int(round(sites_cm2 * area_nm2 * 1e-14))
finite_tail = lattice_tail(
    compound_binomial(exp_step, site_count, N / site_count), h, points)
assert np.all(finite_tail < base)

# trap depth uniform in the interlayer, same mean step
nodes, node_weights = np.polynomial.legendre.leggauss(24)
depth_weight = weight_mean + (1 - weight_min) / 2 * nodes
depth_eta = eta * depth_weight / weight_mean


def depth_survival(v):
    return np.exp(-v[:, None] / depth_eta) @ (node_weights / 2)


depth_tail = lattice_tail(compound_poisson(
    step_masses(depth_survival, h, size), N), h, points)
assert depth_tail[1] > base[1]

# lognormal steps with the mean and variance of the exponential ones
log_width = np.sqrt(np.log(2))
lognormal_tail = lattice_tail(compound_poisson(step_masses(
    lambda v: norm.sf((np.log(v / eta) + log_width**2 / 2) / log_width),
    h, size), N), h, points)

# area spread: N grows and eta falls with area
z_nodes, z_weights = np.polynomial.hermite_e.hermegauss(9)
z_weights = z_weights / z_weights.sum()
area_tail = np.array([sum(
    w * tail(v, N * (1 + area_spread * z), eta / (1 + area_spread * z))
    for z, w in zip(z_nodes, z_weights)) for v in points])

# capture slowed by the threshold shift already reached (one modelling choice;
# a rate set by the number of held charges is a different model):
# master equation on a lattice
h_c, size_c = eta / 25, 1000
coarse = step_masses(lambda v: np.exp(-v / eta), h_c, size_c)
jump = toeplitz(coarse, np.zeros(size_c)) - np.eye(size_c)
start = np.zeros(size_c)
start[0] = 1.0
held = np.arange(size_c) * h_c


def slowed_tail(power):
    rate = (1 - held / overdrive_mV)**power
    return lattice_tail(expm_multiply(N * jump * rate, start), h_c, points)


assert np.all(abs(slowed_tail(0.0) / base - 1) < 1e-2)
feedback_tail = slowed_tail(field_power)
assert np.all(feedback_tail < base)

field_MVcm = overdrive_mV * 1e-3 / (eot_nm * 1e-7) * 1e-6
small_share = tail(1e-12, N, eta) - tail(window_mV, N, eta)

# ---- printed numbers ----
print(f"gate width, length: {width_nm:.0f}, {length_nm:.0f} nm")
print(f"gate area: {area_nm2:.0f} nm^2")
print(f"SiO2, HfO2 thickness: {t_il_nm}, {t_hk_nm} nm")
print(f"relative permittivities: {k_sio2}, {k_hfo2}")
print(f"equivalent oxide thickness: {eot_nm:.3f} nm")
print(f"captured holes: {trapped_cm2:.1e} cm^-2")
print(f"charge-sheet step at channel: {sheet_mV:.3f} mV")
print(f"depth weight, minimum and mean: {weight_min:.3f}, {weight_mean:.3f}")
print(f"percolation factor: {percolation:.1f}")
print(f"mean step eta: {eta:.3f} mV")
print(f"mean count N: {N:.3f}")
print(f"mean shift: {mean:.2f} mV")
print(f"standard deviation: {sigma:.2f} mV")
print(f"skewness, excess kurtosis: {skewness:.3f}, {kurtosis:.3f}")
print(f"weight of zero peak: {np.exp(-N):.5f}")
print(f"weight of regular part: {tail(0.0, N, eta):.5f}")
print(f"regular density at 0+: {start_density:.5f} per mV")
print(f"regular density maximum at: {mode:.3f} mV")
print(f"density at maximum: {density(mode, N, eta):.5f} per mV")
for v in (10.0, 20.0, 50.0):
    print(f"v={v:.0f} mV: Bessel argument {2*np.sqrt(N*v/eta):.3f},"
          f" density {density(v, N, eta):.6f} per mV")
terms = [poisson.pmf(n, N) * erlang_density(20.0, n, eta)
         for n in range(1, 9)]
print("terms n=1..8 at 20 mV (1e-3 per mV): "
      + " ".join(f"{1e3*t:.3f}" for t in terms))
print(f"sum of these terms: {1e3*sum(terms):.3f} 1e-3 per mV")
print(f"simulated devices: {devices}")
print(f"simulated zero share: {zero_share:.5f}")
print(f"eta, N from simulated moments: {eta_found:.3f} mV, {N_found:.3f}")
print(f"exact/leading density at v=200 eta: {ratio_far:.5f}")
print(f"P(V > {limit_mV:.0f} mV): {p_limit:.5f}")
print(f"same, Gaussian: {gauss_p:.3e}")
print(f"shift exceeded with probability {rare:.0e}: {v_rare:.1f} mV")
print(f"same, Gaussian: {gauss_v:.1f} mV")
print("tail with neglected effect / model tail, at"
      f" {limit_mV:.0f} and {v_rare:.1f} mV:")
for label, values in (
        (f"  {site_count} sites, filling {N/site_count:.2f}", finite_tail),
        ("  depth spread in interlayer", depth_tail),
        ("  lognormal steps", lognormal_tail),
        (f"  area spread {100*area_spread:.0f} %", area_tail),
        (f"  capture slowed by shift, power {field_power:.0f}", feedback_tail),
        (f"  recovery {100*recovered:.0f} %", recovery_tail)):
    print(f"{label}: {values[0]/base[0]:.3f}, {values[1]/base[1]:.3f}")
print(f"stress overdrive: {overdrive_mV/1e3:.2f} V")
print(f"rough interlayer field, overdrive/EOT only: {field_MVcm:.2f} MV/cm")
print(f"rough breakdown field (input): {breakdown_MVcm:.0f} MV/cm")
print(f"field / breakdown field: {field_MVcm/breakdown_MVcm:.2f}")
print(f"P(0 < V < {window_mV:.0f} mV): {small_share:.5f}")
print("verified")
```

Output:

```
gate width, length: 50, 28 nm
gate area: 1400 nm^2
SiO2, HfO2 thickness: 0.8, 1.8 nm
relative permittivities: 3.9, 18.0
equivalent oxide thickness: 1.190 nm
captured holes: 2.0e+11 cm^-2
charge-sheet step at channel: 3.944 mV
depth weight, minimum and mean: 0.328, 0.664
percolation factor: 2.0
mean step eta: 5.236 mV
mean count N: 2.800
mean shift: 14.66 mV
standard deviation: 12.39 mV
skewness, excess kurtosis: 1.268, 2.143
weight of zero peak: 0.06081
weight of regular part: 0.93919
regular density at 0+: 0.03252 per mV
regular density maximum at: 5.450 mV
density at maximum: 0.03864 per mV
v=10 mV: Bessel argument 4.625, density 0.035929 per mV
v=20 mV: Bessel argument 6.541, density 0.022142 per mV
v=50 mV: Bessel argument 10.341, density 0.001659 per mV
terms n=1..8 at 20 mV (1e-3 per mV): 0.713 3.815 6.799 6.060 3.240 1.155 0.294 0.056
sum of these terms: 22.133 1e-3 per mV
simulated devices: 400000
simulated zero share: 0.06068
eta, N from simulated moments: 5.225 mV, 2.801
exact/leading density at v=200 eta: 0.99202
P(V > 50 mV): 0.01541
same, Gaussian: 2.173e-03
shift exceeded with probability 1e-06: 128.3 mV
same, Gaussian: 73.6 mV
tail with neglected effect / model tail, at 50 and 128.3 mV:
  14 sites, filling 0.20: 0.777, 0.314
  depth spread in interlayer: 1.256, 5.263
  lognormal steps: 1.114, 75.286
  area spread 5 %: 1.007, 1.169
  capture slowed by shift, power 3: 0.789, 0.283
  recovery 10 %: 0.725, 0.537
stress overdrive: 0.80 V
rough interlayer field, overdrive/EOT only: 6.72 MV/cm
rough breakdown field (input): 15 MV/cm
field / breakdown field: 0.45
P(0 < V < 1 mV): 0.03366
verified
```
